# Wall reaction velocity from thickness decay in a plug-flow deposition channel: test program

```python
# Result under test: in plug flow through a slit with two reactive walls the
# film thickness decays downstream as exp(-s x), s = D beta^2/(U H^2), with
# beta tan(beta) = Da = k H/D and 0 < beta < pi/2. Inverting s for k multiplies
# the relative slope error by A = (1 + Da + beta^2/Da)/2, which diverges at pi/2.
# H half-gap (cm), U mean speed (cm/s), D diffusivity (cm^2/s),
# k wall reaction velocity (cm/s), mu = s U H^2/D dimensionless decay rate.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal, expm, solve_banded
from scipy.optimize import brentq

H, U, D = 1.0, 40.0, 4.0
T, pressure = 900.0, const.atm
mole_fraction, minutes = 1e-4, 10.0
film_density = 5.0e22            # Si atoms per cm^3, rough
activation_eV, drift_K_per_cm = 1.6, 0.1
k_cases = np.array([2.0, 20.0, 100.0])
Da_cases = k_cases * H / D


def beta_root(Da):
    return brentq(lambda b: b*np.sin(b) - Da*np.cos(b), 0.0, np.pi/2,
                  xtol=1e-14)


def recover_k(s, speed=U, diff=D, half_gap=H):
    beta = half_gap*np.sqrt(s*speed/diff)
    if beta >= np.pi/2:
        return np.inf            # no finite positive k has this slope as its slowest mode
    return diff/half_gap*beta*np.tan(beta)


def amplification(Da):
    return 0.5*(1 + Da + beta_root(Da)**2/Da)


def finite_volume(Da, n):
    """Diagonal and off-diagonal of the diffusion matrix, midplane to wall."""
    h = 1.0/n
    diag = np.full(n, 2.0/h)
    diag[0] = 1.0/h
    diag[-1] = 1.0/h + 1.0/(1.0/Da + h/2)
    return diag, np.full(n-1, -1.0/h)


def slowest_mode(Da, n=400, parabolic=False):
    """Return mu, A from the wall value of the mode, and the mode itself."""
    h = 1.0/n
    edge = np.linspace(0, 1, n+1)
    weight = np.ones(n)
    if parabolic:
        weight = 1.5*(1 - np.diff(edge**3)/(3*h))
    mass = weight*h
    diag, off = finite_volume(Da, n)
    val, vec = eigh_tridiagonal(diag/mass, off/np.sqrt(mass[:-1]*mass[1:]),
                                select='i', select_range=(0, 0))
    mode = np.abs(vec[:, 0])/np.sqrt(mass)
    wall = mode[-1]/(1 + Da*h/2)
    dmu_dDa = wall**2/np.sum(mass*mode**2)
    return val[0], val[0]/(Da*dmu_dDa), mode


def thickness_profile(k, x_last, n=200):
    """Film thickness in nm at x = 1, 2, ... cm for a uniform inlet."""
    Da = k*H/D
    diag, off = finite_volume(Da, n)
    matrix = (np.diag(diag) + np.diag(off, 1) + np.diag(off, -1))*n
    step = expm(-matrix*D/(U*H**2))
    conc, wall = np.ones(n), []
    for _ in range(x_last):
        conc = step @ conc
        wall.append(conc[-1]/(1 + Da/(2*n)))
    return k*inlet_density*np.array(wall)*60*minutes/film_density*1e7


def drift_bias(k_mid, growth, n=200):
    """ln(recovered k / local k) when k varies as exp(growth*x)."""
    dx, start = 0.05, -10.0
    conc = slowest_mode(k_mid*np.exp(growth*start)*H/D, n)[2]
    half = 0.5*dx*D/(U*H**2)*n
    log_flux = {}
    for i in range(1, 211):
        Da = k_mid*np.exp(growth*(start + (i-0.5)*dx))*H/D
        diag, off = finite_volume(Da, n)
        rhs = conc - half*diag*conc
        rhs[:-1] -= half*off*conc[1:]
        rhs[1:] -= half*off*conc[:-1]
        band = np.zeros((3, n))
        band[0, 1:], band[1], band[2, :-1] = half*off, 1+half*diag, half*off
        conc = solve_banded((1, 1), band, rhs)
        if i in (190, 210):
            Da_here = k_mid*np.exp(growth*(start + i*dx))*H/D
            log_flux[i] = np.log(conc[-1]/(1/Da_here + 0.5/n))
    return np.log(recover_k(log_flux[190] - log_flux[210])/k_mid)


def parabolic_mu(Da, guess):
    """Decay rate in parabolic flow from the hypergeometric solution."""
    def wall_condition(mu):
        lam = mp.sqrt(1.5*mu)

        def phi(y):
            return mp.exp(-lam*y*y/2)*mp.hyp1f1((1-lam)/4, 0.5, lam*y*y)
        return mp.diff(phi, 1) + Da*phi(1)
    return float(mp.findroot(wall_condition, (guess, guess*1.001)))


def row(label, values, fmt):
    print(label + ": " + ", ".join(format(float(v), fmt) for v in values))


inlet_density = mole_fraction*pressure/(const.k*T)*1e-6
betas = np.array([beta_root(Da) for Da in Da_cases])
slopes = D*betas**2/(U*H**2)
gains = np.array([amplification(Da) for Da in Da_cases])
ceiling = np.pi**2*D/(4*U*H**2)

# Root condition against the discretized transport equation
for Da, beta in zip(Da_cases, betas):
    mu, gain, _ = slowest_mode(Da)
    assert abs(mu/beta**2 - 1) < 1e-4
    assert abs(gain/amplification(Da) - 1) < 1e-3
assert abs(slowest_mode(1e6)[0] - np.pi**2/4) < 1e-4

# Recovery of k from simulated thickness profiles
stations = np.arange(6, 21)
profiles = [thickness_profile(k, 20) for k in k_cases]
fit_slopes = np.array([-np.polyfit(stations, np.log(p[5:]), 1)[0]
                       for p in profiles])
k_fit = np.array([recover_k(s) for s in fit_slopes])
assert np.all(np.abs(k_fit/k_cases - 1) < 2e-3)
early_slope = -np.polyfit(np.arange(1, 6), np.log(profiles[2][:5]), 1)[0]
assert early_slope > ceiling and np.isinf(recover_k(early_slope))

# Sensitivities against finite differences of the inversion
eps = 1e-5
for s, A in zip(slopes, gains):
    base = np.array([s, U, D, H])
    for j, expected in enumerate([A, A, 1-A, 2*A-1]):
        up, down = base.copy(), base.copy()
        up[j] *= np.exp(eps)
        down[j] *= np.exp(-eps)
        numeric = np.log(recover_k(*up)/recover_k(*down))/(2*eps)
        assert abs(numeric - expected) < 1e-4*max(1, abs(expected))

# Divergence at pi/2 and the finite error of the wall resistance 1/k
beta_far = beta_root(1000.0)
s_far = D*beta_far**2/(U*H**2)
k_up, k_down = recover_k(s_far*np.exp(eps)), recover_k(s_far*np.exp(-eps))
gain_far = np.log(k_up/k_down)/(2*eps)
assert abs(gain_far*4*(np.pi/2 - beta_far)/np.pi - 1) < 1e-3
resistance_change = -(1/k_up - 1/k_down)/(2*eps)*D/H
assert abs(resistance_change - 0.5) < 2e-3

# Axial diffusion and gas-phase loss: substitute the mode in the full equation
x, y, sS, US, DS, HS, gS, bS = sp.symbols('x y s U D H g b', positive=True)
mode = sp.cos(bS*y/HS)*sp.exp(-sS*x)
residual = sp.simplify((US*sp.diff(mode, x) - DS*(sp.diff(mode, x, 2)
                        + sp.diff(mode, y, 2)) + gS*mode)/mode)
full_beta = HS*sp.sqrt((US*sS + DS*sS**2 - gS)/DS)
assert sp.simplify(residual.subs(bS, full_beta)) == 0
s_axial = (-U + np.sqrt(U**2 + 4*D**2*betas**2/H**2))/(2*D)
k_axial = [recover_k(s) for s in s_axial]

# Parabolic flow: finite volumes against hypergeometric functions
par = [slowest_mode(Da, parabolic=True) for Da in Da_cases]
mu_par = np.array([p[0] for p in par])
gain_par = np.array([p[1] for p in par])
for Da, mu, gain in zip(Da_cases, mu_par, gain_par):
    assert abs(parabolic_mu(Da, mu)/mu - 1) < 2e-4
    high = parabolic_mu(Da*np.exp(0.01), mu)
    low = parabolic_mu(Da*np.exp(-0.01), mu)
    assert abs(0.02/np.log(high/low)/gain - 1) < 2e-3
k_par = [recover_k(mu*D/(U*H**2)) for mu in mu_par]
mesh_shift = slowest_mode(25.0, 800, True)[0]/slowest_mode(25.0, 400, True)[0]-1
assert abs(mesh_shift) < 1e-4
mu_par_limit = slowest_mode(1e6, parabolic=True)[0]

# Slow drift of k caused by a wall-temperature gradient
kB_eV = const.k/const.e
growth = activation_eV/(kB_eV*T**2)*drift_K_per_cm
bias_up = np.array([drift_bias(k, growth) for k in k_cases])
odd_part = 0.5*(bias_up[0] - drift_bias(k_cases[0], -growth))
assert abs(odd_part/(-growth/slopes[0]) - 1) < 0.05

# Lower pressure at fixed mass flow: D and U both scale as 1/p
p_ratio = 1/25
Da_low = k_cases[2]*H/(D/p_ratio)
thermal_speed = np.sqrt(8*const.R*T/(np.pi*32.12e-3))*100

print("Three values in a row belong to the three wall velocities")
print(f"half-gap H: {H:.1f} cm; speed U: {U:.0f} cm/s; D: {D:.1f} cm^2/s")
print(f"temperature: {T:.0f} K; pressure: {pressure/const.torr:.0f} Torr")
print(f"silane mole fraction: {mole_fraction:.0e}; time: {minutes:.0f} min")
print(f"inlet silane density: {inlet_density:.3e} cm^-3")
print(f"film atomic density (rough): {film_density:.1e} cm^-3")
print(f"Peclet number UH/D: {U*H/D:.1f}")
row("wall velocity k (cm/s)", k_cases, ".0f")
row("reaction probability 4k/vbar", 4*k_cases/thermal_speed, ".2e")
row("Da = kH/D", Da_cases, ".2f")
row("beta (rad)", betas, ".5f")
row("beta^2", betas**2, ".4f")
row("slope s (1/cm)", slopes, ".5f")
row("decay length 1/s (cm)", 1/slopes, ".2f")
print(f"ceiling slope s_max: {ceiling:.5f} 1/cm")
row("room below ceiling s_max/s-1 (%)", 100*(ceiling/slopes-1), ".1f")
row("thickness at x=6 cm (nm)", [p[5] for p in profiles], ".1f")
row("thickness at x=20 cm (nm)", [p[19] for p in profiles], ".2f")
row("fitted slope, 6-20 cm (1/cm)", fit_slopes, ".5f")
row("k recovered from fit (cm/s)", k_fit, ".3f")
print(f"fitted slope, 1-5 cm, third case: {early_slope:.5f} 1/cm")
row("error gain A = dlnk/dlns", gains, ".3f")
row("dlnk/dlnD = 1-A", 1-gains, ".3f")
row("dlnk/dlnH = 2A-1", 2*gains-1, ".3f")
row("A/Da (error of 1/k in H/D)", gains/Da_cases, ".3f")
row("k if slope 2% low (cm/s)", [recover_k(.98*s) for s in slopes], ".2f")
row("k if slope 2% high (cm/s)", [recover_k(1.02*s) for s in slopes], ".2f")
row("k if D taken 5% low (cm/s)",
    [recover_k(s, diff=.95*D) for s in slopes], ".2f")
row("k if D taken 5% high (cm/s)",
    [recover_k(s, diff=1.05*D) for s in slopes], ".2f")
print(f"k for slope 2% below ceiling: {recover_k(.98*ceiling):.0f} cm/s")
print(f"A at Da=1000, finite difference: {gain_far:.1f}")
print(f"pi/(4(pi/2-beta)) at Da=1000: {np.pi/(4*(np.pi/2-beta_far)):.1f}")
row("parabolic flow: mu", mu_par, ".4f")
print(f"parabolic flow: mu for infinite k: {mu_par_limit:.4f}")
print(f"plug flow: mu for infinite k: {np.pi**2/4:.4f}")
row("parabolic flow read as plug: k (cm/s)", k_par, ".2f")
row("parabolic flow: its own gain A", gain_par, ".3f")
print(f"mesh 400 to 800, relative shift of mu: {mesh_shift:.1e}")
row("axial diffusion ignored: k (cm/s)", k_axial, ".2f")
print(f"activation energy (assumed): {activation_eV:.1f} eV")
print(f"wall-temperature drift: {drift_K_per_cm:.1f} K/cm")
print(f"resulting growth rate of k: {growth:.5f} 1/cm")
row("drift ignored: error of k (%)", 100*(np.exp(bias_up)-1), ".1f")
print(f"drift rule -a/s, first case: {-100*growth/slopes[0]:.1f} %")
row("gas loss rate raising s by 1% (1/s)", 0.01*slopes*U, ".4f")
print(f"reduced pressure: {p_ratio*pressure/const.torr:.1f} Torr")
print(f"D and U there: {D/p_ratio:.0f} cm^2/s, {U/p_ratio:.0f} cm/s")
print(f"third case there: Da = {Da_low:.2f}, A = {amplification(Da_low):.3f}")
print("finished without a failed check")
```

Printed output:

```
Three values in a row belong to the three wall velocities
half-gap H: 1.0 cm; speed U: 40 cm/s; D: 4.0 cm^2/s
temperature: 900 K; pressure: 760 Torr
silane mole fraction: 1e-04; time: 10 min
inlet silane density: 8.154e+14 cm^-3
film atomic density (rough): 5.0e+22 cm^-3
Peclet number UH/D: 10.0
wall velocity k (cm/s): 2, 20, 100
reaction probability 4k/vbar: 1.04e-04, 1.04e-03, 5.19e-03
Da = kH/D: 0.50, 5.00, 25.00
beta (rad): 0.65327, 1.31384, 1.51045
beta^2: 0.4268, 1.7262, 2.2815
slope s (1/cm): 0.04268, 0.17262, 0.22815
decay length 1/s (cm): 23.43, 5.79, 4.38
ceiling slope s_max: 0.24674 1/cm
room below ceiling s_max/s-1 (%): 478.2, 42.9, 8.1
thickness at x=6 cm (nm): 128.8, 219.0, 190.8
thickness at x=20 cm (nm): 70.83, 19.54, 7.82
fitted slope, 6-20 cm (1/cm): 0.04268, 0.17262, 0.22815
k recovered from fit (cm/s): 2.000, 20.001, 99.996
fitted slope, 1-5 cm, third case: 0.26030 1/cm
error gain A = dlnk/dlns: 1.177, 3.173, 13.046
dlnk/dlnD = 1-A: -0.177, -2.173, -12.046
dlnk/dlnH = 2A-1: 1.354, 5.345, 25.091
A/Da (error of 1/k in H/D): 2.354, 0.635, 0.522
k if slope 2% low (cm/s): 1.95, 18.79, 79.04
k if slope 2% high (cm/s): 2.05, 21.33, 134.56
k if D taken 5% low (cm/s): 2.02, 22.61, 278.97
k if D taken 5% high (cm/s): 1.98, 18.14, 63.79
k for slope 2% below ceiling: 394 cm/s
A at Da=1000, finite difference: 500.5
pi/(4(pi/2-beta)) at Da=1000: 500.5
parabolic flow: mu: 0.4009, 1.3939, 1.7633
parabolic flow: mu for infinite k: 1.8852
plug flow: mu for infinite k: 2.4674
parabolic flow read as plug: k (cm/s): 1.86, 11.48, 21.44
parabolic flow: its own gain A: 1.251, 3.764, 15.373
mesh 400 to 800, relative shift of mu: 4.7e-07
axial diffusion ignored: k (cm/s): 1.99, 18.98, 77.53
activation energy (assumed): 1.6 eV
wall-temperature drift: 0.1 K/cm
resulting growth rate of k: 0.00229 1/cm
drift ignored: error of k (%): -5.3, -1.2, -0.8
drift rule -a/s, first case: -5.4 %
gas loss rate raising s by 1% (1/s): 0.0171, 0.0690, 0.0913
reduced pressure: 30.4 Torr
D and U there: 100 cm^2/s, 1000 cm/s
third case there: Da = 1.00, A = 1.370
finished without a failed check
```
